# Why a skyrmion without chiral exchange shrinks: a numerical check

```python
"""Why a 2D skyrmion with exchange and easy-axis anisotropy alone shrinks,
and why chiral exchange permits equilibrium only with E_D = -2 E_K.

Energy of a film of thickness t, unit magnetization m, m_z=+1 far away:
  E = t Int d2r [A |grad m|^2 + D (m_z div m - m.grad m_z) + K (1-m_z^2)]
    = E_A + E_D + E_K.
Under m(r) -> m(r/s): E(s) = E_A + s E_D + s^2 E_K.
Program units: length delta=sqrt(A/K), energy A t, chirality d=D/sqrt(A K).
Radial texture: m = (sin(theta) radial, cos(theta) along z), theta(0)=pi.
N = Int d2r (1-m_z) measures the reversed spins.
Time unit of the dynamics: M_s/(2 gamma K); alpha is the Gilbert damping.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp, simpson, cumulative_trapezoid, quad
from scipy.linalg import eigh_tridiagonal
from scipy.special import j0, j1, kv, kvp

pi = np.pi
CORE, EDGE = 0.01, 18.0
x = np.geomspace(1e-5, EDGE, 6001)
mesh = CORE + (EDGE - CORE) * np.linspace(0, 1, 400) ** 2


def close(value, target, rel):
    assert abs(value - target) <= rel * abs(target), (value, target)


def ring(points, radius, width):
    """Trial circular wall: angle and its slope."""
    s, u = np.sinh(radius / width), points / width
    return (2 * np.arctan(s / np.sinh(u)),
            -2 * s * np.cosh(u) / (np.sinh(u) ** 2 + s ** 2) / width)


def second_derivative(r, th, slope, d, nu):
    return (-slope / r + np.sin(2 * th) * (0.5 / r ** 2 + 0.5)
            - d * np.sin(th) ** 2 / r - 0.5 * nu * np.sin(th))


def on_grid(solution):
    assert solution.success, solution.message
    y = solution.sol(np.maximum(x, CORE))
    slope0 = solution.sol(CORE)[1]
    th = np.where(x < CORE, pi + slope0 * x, y[0])
    slope = np.where(x < CORE, slope0, y[1])
    assert th.max() < pi + 1e-6 and np.all(np.diff(th) < 1e-7)
    return th, slope


def skyrmion(d):
    """Static radial solution with chiral exchange."""
    w = pi * d / 4
    guess = np.array(ring(mesh, w / np.sqrt(1 - w * w), w))
    return on_grid(solve_bvp(
        lambda r, y: np.vstack([y[1], second_derivative(r, y[0], y[1], d, 0)]),
        lambda p, q: np.array([p[0] - pi - CORE * p[1], q[0]]),
        mesh, guess, tol=1e-6, max_nodes=50000))


def fixed_number(n):
    """D=0 texture stationary at fixed N = 2 pi n; also its multiplier."""
    radius = np.sqrt(n)
    th, slope = ring(mesh, radius, 1.0)
    count = cumulative_trapezoid(mesh * (1 - np.cos(th)), mesh, initial=0)
    sol = solve_bvp(
        lambda r, y, p: np.vstack([
            y[1], second_derivative(r, y[0], y[1], 0, p[0]),
            r * (1 - np.cos(y[0]))]),
        lambda a, b, p: np.array([a[0] - pi - CORE * a[1], b[0],
                                  a[2] - CORE ** 2, b[2] - n]),
        mesh, np.vstack([th, slope, count]),
        p=[2 / radius - 1 / radius ** 3], tol=1e-6, max_nodes=50000)
    return on_grid(sol), sol.p[0]


def energies(texture, d):
    th, slope = texture
    s, c = np.sin(th), np.cos(th)
    return np.array([
        2 * pi * simpson(x * slope ** 2 + s ** 2 / x, x=x),
        2 * pi * d * simpson(x * slope + s * c, x=x),
        2 * pi * simpson(x * s ** 2, x=x)])


def radius_of(texture):
    return np.interp(-pi / 2, -texture[0], x)


# ---- material parameters (rough, Pt/Co regime) ---------------------------
A, D, K_u, thick = 15e-12, 3e-3, 0.8e6, 1e-9       # SI
Ms_emu, alpha_film, lattice, temperature = 580.0, 0.3, 0.25e-9, 300.0
K_dip = 2 * pi * Ms_emu ** 2 * 0.1                 # erg/cm3 -> J/m3
Ms = Ms_emu * 1e3                                  # A/m
close(K_dip, const.mu_0 * Ms ** 2 / 2, 1e-6)
K = K_u - K_dip
delta = np.sqrt(A / K)
d = D / np.sqrt(A * K)
eV = A * thick / const.e                           # energy unit A t in eV
nm = delta * 1e9
gamma = const.e / const.m_e
ps = Ms / (2 * gamma * K) * 1e12

# ---- equilibrium with chiral exchange ------------------------------------
sky = skyrmion(d)
EA, ED, EK = energies(sky, d)
total = EA + ED + EK
R = radius_of(sky)
close(ED, -2 * EK, 1e-3)
close(total, EA - EK, 1e-3)
close(4 * pi * d * simpson(x * sky[1] * np.sin(sky[0]) ** 2, x=x), ED, 1e-3)
assert EA > 8 * pi > total

# ---- dilation law on a two-dimensional vector field ----------------------
step = lattice / delta


def plane_energies(scale):
    half = int(12 * max(scale, 1) / step)
    axis = (np.arange(-half, half) + 0.5) * step
    X, Y = np.meshgrid(axis, axis, indexing="ij")
    rho = np.hypot(X, Y)
    th = np.interp(rho / scale, x, sky[0])
    m = np.array([np.sin(th) * X / rho, np.sin(th) * Y / rho, np.cos(th)])
    exch = np.sum(np.diff(m, axis=1) ** 2) + np.sum(np.diff(m, axis=2) ** 2)
    mx, my = np.gradient(m, step, axis=(1, 2))
    chiral = m[2] * (mx[0] + my[1]) - m[0] * mx[2] - m[1] * my[2]
    charge = np.sum(m * np.cross(mx, my, axis=0)) * step ** 2 / (4 * pi)
    return np.array([exch, d * chiral.sum() * step ** 2,
                     np.sum(1 - m[2] ** 2) * step ** 2]), charge


for scale in (0.7, 1.0, 1.4):
    parts, charge = plane_energies(scale)
    # one per cent covers the finite-difference error of the square grid
    for got, want in zip(parts, (EA, scale * ED, scale ** 2 * EK)):
        close(got, want, 0.01)
    close(charge, -1.0, 0.01)
    if scale == 1.0:
        lattice_shift, Q = parts[0] - EA, charge

# ---- trial shape, best dilation ------------------------------------------
tA, tD, tK = energies(ring(x, 2.0, 1.0), d)
best_scale = -tD / (2 * tK)
best_energy = tA - tD ** 2 / (4 * tK)
assert best_energy > total - 1e-3

# ---- vanishing core: infimum for D=0, energy gain for D>0 ----------------


def small_core(radius):
    b = radius * kv(1, x)
    return 2 * np.arctan(b), 2 * radius * kvp(1, x) / (1 + b * b)


bare = [energies(small_core(q), 0).sum() for q in (0.2, 0.05, 0.01)]
assert bare[0] > bare[1] > bare[2] > 8 * pi
close(bare[2], 8 * pi, 2e-3)
small_total = energies(small_core(0.1), d).sum()
assert small_total < 8 * pi

# ---- straight-wall energy from the growth of a large ring ----------------
for chir in (1.0, 1.4):
    growth = (energies(ring(x, 10.0, 1.0), chir).sum()
              - energies(ring(x, 9.0, 1.0), chir).sum()) / (2 * pi)
    # remaining difference is the curvature energy, of order 2/R^2
    assert abs(growth - (4 - pi * chir)) < 0.05
    assert (growth > 0) == (chir < 4 / pi)

# ---- radial stability of the equilibrium ---------------------------------
h = 0.02
xc = (np.arange(int(EDGE / h)) + 0.5) * h
thc = np.interp(xc, x, sky[0])
faces = np.arange(len(xc) + 1) * h
diag = (faces[1:] + faces[:-1]) / (h * h * xc) + np.cos(2 * thc) * (
    1 + 1 / xc ** 2) - d * np.sin(2 * thc) / xc
off = -faces[1:-1] / (h * h * np.sqrt(xc[1:] * xc[:-1]))
stiffness = eigh_tridiagonal(diag, off, eigvals_only=True,
                             select="i", select_range=(0, 0))[0]
assert stiffness > 0

# ---- D=0 at fixed number of reversed spins -------------------------------
n0, dn = 10.0, 0.3
bubble, nu = fixed_number(n0)
bubble_EK = energies(bubble, 0)[2]
number = 2 * pi * n0
dE_dN = (energies(fixed_number(n0 + dn)[0], 0).sum()
         - energies(fixed_number(n0 - dn)[0], 0).sum()) / (4 * pi * dn)
close(dE_dN, bubble_EK / number, 2e-3)
close(nu, dE_dN, 2e-3)
assert dE_dN > 0
omega = bubble_EK / number / 2

# ---- Landau-Lifshitz-Gilbert dynamics, three runs side by side -----------
# run 0: D=0 undamped; run 1: D=0 damped; run 2: D>0 damped
dr, dt, steps, every = 0.12, 0.004, 10000, 100
r = (np.arange(110) + 0.5) * dr
edge = np.arange(1, 110) * dr
chir = np.array([[0.0], [0.0], [d]])
alpha = np.array([[0.0], [alpha_film], [alpha_film]])
inv_cell, inv_r2 = 1 / (r * dr * dr), 1 / r ** 2


def cross(a, b):
    return np.array([a[1] * b[2] - a[2] * b[1],
                     a[2] * b[0] - a[0] * b[2],
                     a[0] * b[1] - a[1] * b[0]])


def rate(m):
    diff = m[..., 1:] - m[..., :-1]
    flux = edge * diff
    field = np.zeros_like(m)
    field[..., :-1] += flux
    field[..., 1:] -= flux
    field *= inv_cell
    field[:2] -= m[:2] * inv_r2
    field[2] += m[2]
    grad_z, div = np.zeros_like(m[2]), np.zeros_like(m[2])
    grad_z[:, :-1] += diff[2]
    grad_z[:, 1:] += diff[2]
    flow = edge * (m[0][:, 1:] + m[0][:, :-1]) * (0.5 * dr)
    div[:, :-1] += flow
    div[:, 1:] -= flow
    field[0] += chir * grad_z / (2 * dr)
    field[2] -= chir * div * inv_cell
    torque = cross(m, field)
    return -(torque + alpha * cross(m, torque)) / (1 + alpha ** 2)


start = np.interp(r, x, bubble[0])
m = np.array([np.sin(start), 0 * start, np.cos(start)])
m = np.repeat(m[:, None, :], 3, axis=1)
wall = int(np.argmin(abs(start - pi / 2)))
times, numbers, phases, radii = [], [], [], []
for k in range(steps + 1):
    if k % every == 0:
        times.append(k * dt)
        numbers.append(2 * pi * dr * np.sum(r * (1 - m[2]), axis=1))
        phases.append(np.arctan2(m[1, 0, wall], m[0, 0, wall]))
        radii.append([np.interp(0.0, m[2, j], r) for j in range(3)])
    k1 = rate(m)
    k2 = rate(m + 0.5 * dt * k1)
    k3 = rate(m + 0.5 * dt * k2)
    k4 = rate(m + dt * k3)
    m = m + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    m /= np.sqrt(np.sum(m * m, axis=0))
times, numbers, radii = map(np.array, (times, numbers, radii))
drift = np.max(abs(numbers[:, 0] / numbers[0, 0] - 1))
assert drift < 1e-3
turn_rate = np.polyfit(times, np.unwrap(phases), 1)[0]
close(turn_rate, omega, 0.03)
loss = -(numbers[1, 1] - numbers[0, 1]) / times[1]
loss_formula = alpha_film * omega * bubble_EK / (1 + alpha_film ** 2)
close(loss, loss_formula, 0.05)
half_index = int(np.argmax(radii[:, 1] < radii[0, 1] / 2))
assert half_index > 0
assert np.all(np.diff(numbers[:half_index + 1, 1]) < 0)
assert numbers[-1, 1] < 0.1 * numbers[0, 1]
close(radii[-1, 2], R, 0.05)

# ---- nonlocal stray field of the film ------------------------------------
for s in (0.3, 2.0):       # thickness factor from the slab's form factor
    flat = quad(lambda q: 1 / (s * s + q * q), 0, np.inf)[0]
    wave = quad(lambda q: 1 / (s * s + q * q), 0, np.inf,
                weight="cos", wvar=1.0)[0]
    close(2 / pi * (flat - wave), (1 - np.exp(-s)) / s, 1e-5)
dk = 0.04
k = (np.arange(300) + 0.5) * dk
weight = np.gradient(x) * x * 2 * pi
kx = np.outer(k, x)
uk = j0(kx) @ (weight * (np.cos(sky[0]) - 1))
mk = j1(kx) @ (weight * np.sin(sky[0]))
close(np.sum(k * uk ** 2) * dk / (2 * pi),
      np.sum(weight * (np.cos(sky[0]) - 1) ** 2), 2e-3)


def stray(scale):
    s = k * thick / delta / scale
    factor = 1 - (1 - np.exp(-s)) / s
    return (K_dip / K * scale ** 2 / (2 * pi) * dk
            * np.sum(k * factor * (mk ** 2 - uk ** 2)))


stray_energy = stray(1.0)
stray_slope = (stray(1.01) - stray(0.99)) / 0.02
d_stray = d * (1 + stray_slope / ED)
assert 0 < d_stray < 4 / pi
R_stray = radius_of(skyrmion(d_stray))

# ---- output --------------------------------------------------------------
kT = const.k * temperature / const.e
gap = (8 * pi - total) * eV
print("INPUT (rough, Pt/Co regime)")
print(f"A = {A*1e12:.1f} pJ/m, D = {D*1e3:.2f} mJ/m2")
print(f"K_u = {K_u/1e6:.3f} MJ/m3, M_s = {Ms_emu:.0f} emu/cm3")
print(f"t = {thick*1e9:.2f} nm, alpha = {alpha_film:.2f}")
print("DERIVED SCALES")
print(f"2 pi M_s^2 = {K_dip/1e6:.4f} MJ/m3, K = {K/1e6:.4f} MJ/m3")
print(f"delta = sqrt(A/K) = {nm:.3f} nm")
print(f"D/sqrt(AK) = {d:.4f}, limit 4/pi = {4/pi:.4f}")
print(f"limit on D = {4/pi*np.sqrt(A*K)*1e3:.3f} mJ/m2")
print(f"wall energy = {(4*np.sqrt(A*K)-pi*D)*1e3:.3f} mJ/m2")
print(f"energy unit A t = {eV:.5f} eV")
print("EQUILIBRIUM SKYRMION")
print(f"radius (m_z=0) = {R*nm:.3f} nm, charge Q = {Q:.3f}")
print(f"E_A = {EA*eV:.4f} eV")
print(f"E_D = {ED*eV:.4f} eV")
print(f"E_K = {EK*eV:.4f} eV")
print(f"E_D/E_K = {ED/EK:.5f}")
print(f"total E = {total*eV:.4f} eV, E_A-E_K = {(EA-EK)*eV:.4f} eV")
print(f"8 pi A t = {8*pi*eV:.4f} eV, gap to it = {gap:.4f} eV")
print(f"lowest radial stiffness / K = {stiffness:.4f}")
print("TABLE: D (mJ/m2), radius (nm), E_D/E_K, total E (eV)")
for D_row in (2.0e-3, 2.5e-3, 3.0e-3, 3.5e-3):
    d_row = D_row / np.sqrt(A * K)
    row = skyrmion(d_row)
    e_row = energies(row, d_row)
    close(e_row[1], -2 * e_row[2], 1e-3)
    print(f"  {D_row*1e3:.1f}  {radius_of(row)*nm:.3f}  "
          f"{e_row[1]/e_row[2]:.4f}  {e_row.sum()*eV:.4f}")
print("TRIAL RING, radius 2 delta, wall width delta")
print(f"radius = {2*nm:.3f} nm, E_A = {tA*eV:.4f} eV")
print(f"E_D = {tD*eV:.4f} eV, E_K = {tK*eV:.4f} eV")
print(f"E before dilation = {(tA+tD+tK)*eV:.4f} eV")
print(f"best scale = {best_scale:.4f}, E there = {best_energy*eV:.4f} eV")
print("VANISHING CORE, E/(8 pi A t)")
print("D=0, core 0.2, 0.05, 0.01 delta: "
      + ", ".join(f"{b/(8*pi):.5f}" for b in bare))
print(f"with D, core 0.1 delta: {small_total/(8*pi):.5f}")
print("D=0 TEXTURE AT FIXED N")
print(f"N = {number*nm**2:.1f} nm2, radius = {radius_of(bubble)*nm:.3f} nm")
print(f"(dE/dN)/(K t) = {dE_dN:.5f}, E_K/(N K t) = {bubble_EK/number:.5f}")
print("DYNAMICS FROM THAT TEXTURE")
print(f"time unit M_s/(2 gamma K) = {ps:.4f} ps, run = {times[-1]*ps:.1f} ps")
print(f"undamped D=0: largest relative change of N = {drift:.1e}")
print(f"precession: run {turn_rate/ps/(2*pi)*1e3:.3f} GHz, "
      f"formula {omega/ps/(2*pi)*1e3:.3f} GHz")
print(f"damped D=0, loss of N: run {loss*nm**2/ps:.2f} nm2/ps, "
      f"formula {loss_formula*nm**2/ps:.2f} nm2/ps")
print(f"damped D=0: radius halves within {times[half_index]*ps:.1f} ps")
print(f"damped D>0: radius at end of run, still settling = {radii[-1,2]*nm:.3f} nm")
print("NEGLECTED EFFECTS")
print(f"nonlocal stray-field energy = {stray_energy*eV*1e3:.2f} meV")
print(f"its scaling exponent = {stray_slope/stray_energy:.3f}")
print(f"radius with D rescaled to match its dilation slope only (understates its shift) = {R_stray*nm:.3f} nm")
print(f"exchange shift, {lattice*1e9:.2f} nm lattice = "
      f"{lattice_shift*eV*1e3:.3f} meV")
print(f"kT at {temperature:.0f} K = {kT*1e3:.2f} meV, gap/kT = {gap/kT:.1f}")
print("verified")
```

Running it gives:

```
INPUT (rough, Pt/Co regime)
A = 15.0 pJ/m, D = 3.00 mJ/m2
K_u = 0.800 MJ/m3, M_s = 580 emu/cm3
t = 1.00 nm, alpha = 0.30
DERIVED SCALES
2 pi M_s^2 = 0.2114 MJ/m3, K = 0.5886 MJ/m3
delta = sqrt(A/K) = 5.048 nm
D/sqrt(AK) = 1.0096, limit 4/pi = 1.2732
limit on D = 3.783 mJ/m2
wall energy = 2.461 mJ/m2
energy unit A t = 0.09362 eV
EQUILIBRIUM SKYRMION
radius (m_z=0) = 7.320 nm, charge Q = -0.999
E_A = 2.9641 eV
E_D = -2.7530 eV
E_K = 1.3765 eV
E_D/E_K = -2.00000
total E = 1.5876 eV, E_A-E_K = 1.5876 eV
8 pi A t = 2.3530 eV, gap to it = 0.7654 eV
lowest radial stiffness / K = 0.0721
TABLE: D (mJ/m2), radius (nm), E_D/E_K, total E (eV)
  2.0  2.249  -2.0000  2.1480
  2.5  4.104  -2.0000  1.9414
  3.0  7.320  -2.0000  1.5876
  3.5  14.538  -2.0000  0.9516
TRIAL RING, radius 2 delta, wall width delta
radius = 10.096 nm, E_A = 3.1497 eV
E_D = -3.7707 eV, E_K = 2.2888 eV
E before dilation = 1.6678 eV
best scale = 0.8237, E there = 1.5967 eV
VANISHING CORE, E/(8 pi A t)
D=0, core 0.2, 0.05, 0.01 delta: 1.05283, 1.00653, 1.00042
with D, core 0.1 delta: 0.92364
D=0 TEXTURE AT FIXED N
N = 1601.1 nm2, radius = 15.227 nm
(dE/dN)/(K t) = 0.61095, E_K/(N K t) = 0.61090
DYNAMICS FROM THAT TEXTURE
time unit M_s/(2 gamma K) = 2.8011 ps, run = 112.0 ps
undamped D=0: largest relative change of N = 1.5e-12
precession: run 17.345 GHz, formula 17.355 GHz
damped D=0, loss of N: run 29.29 nm2/ps, formula 29.36 nm2/ps
damped D=0: radius halves within 41.5 ps
damped D>0: radius at end of run, still settling = 7.431 nm
NEGLECTED EFFECTS
nonlocal stray-field energy = -4.18 meV
its scaling exponent = 1.008
radius with D rescaled to match its dilation slope only (understates its shift) = 7.360 nm
exchange shift, 0.25 nm lattice = -0.837 meV
kT at 300 K = 25.85 meV, gap/kT = 29.6
verified
```
